# Light-hole curvature of silicon along [100] at large hole energy: a program that tests the result

```python
# Result under test: in the unstrained six-band valence model with k along [100],
# the light-hole (LH) curvature tends to the heavy-hole (HH) value
# a = g1 - 2 g2 when x = 2 g2 t / Delta is large, where t = hbar^2 k^2 / 2m.
# The approach overshoots: c_LH crosses a, has a minimum at x = 1/3, then rises to a.
# Symbols: g1, g2, g3 Luttinger parameters; Delta spin-orbit splitting (eV);
# k wavevector (1/nm); E hole energy, positive into the valence band (eV);
# c = (m/hbar^2) d2E/dk2, dimensionless curvature (inverse mass in units of 1/m).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HB2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
G1, G2, G3, DELTA = 4.3, 0.34, 1.45, 0.044                # rough silicon values
GAP_P, GAP_S = 3.4, 4.2                                   # rough remote gaps, eV
LATTICE = 0.54                                            # rough, nm
TEMPERATURE = 300.0                                       # K
A_HH = G1 - 2 * G2
X_AXIS = np.array([1.0, 0.0, 0.0])
DIAGONAL = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)

# Orbital angular momentum in the Cartesian p basis, and Pauli matrices
levi = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, l] = 1
    levi[i, l, j] = -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_DOT_SIGMA = sum(np.kron(-1j * levi[i], pauli[i]) for i in range(3))
SPIN_ORBIT = (np.eye(6) - L_DOT_SIGMA) / 3


def six_band(k, direction=X_AXIS, g2=G2, delta=DELTA):
    kk = HB2M * k**2 * np.outer(direction, direction)
    orbital = 6 * G3 * kk
    for i in range(3):
        orbital[i, i] = (G1 - 2 * g2) * np.trace(kk) + 6 * g2 * kk[i, i]
    return np.kron(orbital, np.eye(2)) + delta * SPIN_ORBIT


def bands(k, **options):
    """Three doubly degenerate hole energies, ascending."""
    return np.linalg.eigvalsh(six_band(k, **options)).reshape(3, 2).mean(axis=1)


def curvature(band_function, k):
    """Five-point second derivative of all bands, times m/hbar^2."""
    h = 0.01 * k
    weights = [-1, 16, -30, 16, -1]
    total = sum(w * band_function(k + n * h) for w, n in zip(weights, range(-2, 3)))
    return total / (12 * h**2) / (2 * HB2M)


def k_of_x(x):
    return np.sqrt(x * DELTA / (2 * G2 * HB2M))


def x_of_k(k):
    return 2 * G2 * HB2M * k**2 / DELTA


def root_s(x):
    return np.sqrt(1 - 2 * x + 9 * x**2)


def energy_formula(x):
    return DELTA * (G1 * x / (2 * G2) + (1 + x - root_s(x)) / 2)


def curvature_formula(x):
    s = root_s(x)
    return G1 + 2 * G2 * (0.5 - (9 * x - 1) / (2 * s) - 8 * x / s**3)


def weight_formula(x):
    return 0.5 - (9 * x - 1) / (6 * root_s(x))


def longitudinal_weight(k):
    vectors = np.linalg.eigh(six_band(k))[1]
    return np.sum(np.abs(vectors[:2, 2:4])**2) / 2


# Closed formulas against diagonalization and numerical derivatives
for x in [0.001, 0.05, 0.2, 1 / 3, 1.0, 5.0, 40.0]:
    k = k_of_x(x)
    levels = bands(k)
    c = curvature(bands, k)
    assert abs(levels[0] - A_HH * HB2M * k**2) < 1e-11
    assert abs(levels[1] - energy_formula(x)) < 1e-11
    assert abs(c[0] - A_HH) < 2e-6
    assert abs(c[1] - curvature_formula(x)) < 2e-6
    w = longitudinal_weight(k)
    assert abs(w - weight_formula(x)) < 1e-8
    h = 1e-4 * k
    slope = (bands(k + h)[1] - bands(k - h)[1]) / (2 * h) / (2 * HB2M * k)
    assert abs(slope - (A_HH + 6 * G2 * w)) < 1e-5

# Band-edge value, and the large-x law with its first correction shrinking as 1/x
assert abs(curvature(bands, k_of_x(0.001))[1] - (G1 + 2 * G2)) < 0.02
errors = []
for x in (20.0, 40.0):
    c = curvature(bands, k_of_x(x))
    errors.append((c[1] - c[0]) * x**2 / (-4 * G2 / 9) - 1)
assert abs(errors[1]) < 0.02 and 1.7 < errors[0] / errors[1] < 2.3
levels = bands(k_of_x(40.0))
assert abs((levels[1] - levels[0]) / DELTA - (2 / 3 - 2 / (27 * 40.0))) < 1e-4


def k_at_energy(energy):
    return brentq(lambda k: bands(k)[1] - energy, 1e-3, 60.0, xtol=1e-13)


def energy_law(ratio):
    return -(2 / 9) * A_HH / (2 * G2) / ratio**2


c = curvature(bands, k_at_energy(200 * DELTA))
assert abs((c[1] / c[0] - 1) / energy_law(200) - 1) < 0.04

# Crossing and minimum found from the numerical bands
def excess(x):
    c_pair = curvature(bands, k_of_x(x))
    return c_pair[1] - c_pair[0]


x_cross = brentq(excess, 0.02, 0.33)
roots = np.roots([243, -72, 54, 0, -1])
positive = [r.real for r in roots if abs(r.imag) < 1e-10 and r.real > 0]
assert len(positive) == 1 and abs(x_cross - positive[0]) < 1e-5
minimum = minimize_scalar(excess, bounds=(0.15, 1.0), method="bounded",
                          options={"xatol": 1e-5})
x_min, c_min = minimum.x, minimum.fun + A_HH
assert abs(x_min - 1 / 3) < 3e-3
assert abs(c_min - (G1 + G2 * (1 - 3 * np.sqrt(3)))) < 1e-5
x_one = brentq(lambda x: excess(x) / A_HH + 0.01, 0.4, 40.0)
assert all(abs(excess(x)) < 0.01 * A_HH for x in np.linspace(1.01 * x_one, 40, 60))

# Controls: no spin-orbit coupling, reversed sign of g2, another direction
for k in (0.3, 1.0, 3.0):
    no_so = bands(k, delta=0.0)
    assert abs(no_so[0] - no_so[1]) < 1e-12
c_reversed = curvature(lambda k: bands(k, g2=-G2), 50.0)
assert abs(c_reversed[0] - (G1 - 4 * G2)) < 1e-3
c_110 = curvature(lambda k: bands(k, direction=DIAGONAL), 50.0)
assert abs(c_110[0] - (G1 + G2 - 3 * G3)) < 1e-3
assert abs(c_110[1] - A_HH) < 1e-3


# Estimate of remote-band nonparabolicity: 3 valence p, 3 conduction p and 1 s
# orbital, each with spin; couplings reproduce the same band-edge curvatures.
# Spin-orbit coupling of the conduction states is neglected.
def remote_bands(k):
    t = HB2M * k**2
    orbital = np.diag([0.0, 0, 0, -GAP_P, -GAP_P, -GAP_P, -GAP_S]) - t * np.eye(7)
    transverse = np.sqrt((A_HH + 1) * GAP_P * t)
    longitudinal = np.sqrt((G1 + 4 * G2 + 1) * GAP_S * t)
    for i, j, v in [(1, 5, transverse), (2, 4, transverse), (0, 6, longitudinal)]:
        orbital[i, j] = orbital[j, i] = v
    h = np.kron(orbital, np.eye(2)).astype(complex)
    h[:6, :6] += DELTA * SPIN_ORBIT
    return np.linalg.eigvalsh(h)[8:].reshape(3, 2).mean(axis=1)


edge_difference = curvature(remote_bands, 0.05) - curvature(bands, 0.05)
assert np.max(np.abs(edge_difference[:2])) < 0.03
k_example = k_at_energy(10 * DELTA)
c_example = curvature(bands, k_example)
c_remote = curvature(remote_bands, k_example)
assert abs(c_remote[1] - c_remote[0]) < 0.1 * abs(c_remote[0] - c_example[0])
k_flat = brentq(lambda k: curvature(remote_bands, k)[0], k_example, 5.0)
thermal = const.k * TEMPERATURE / const.e

print(f"Rough inputs: g1 = {G1}, g2 = {G2}, g3 = {G3}, Delta = {DELTA} eV")
print(f"hbar^2/2m = {HB2M:.5f} eV nm^2")
print(f"HH curvature a = {A_HH:.3f}, mass = {1 / A_HH:.4f} m")
print(f"LH curvature at k=0: {G1 + 2 * G2:.3f}, mass = {1 / (G1 + 2 * G2):.4f} m")
print(f"Ratio 2*g2/a = {2 * G2 / A_HH:.4f}; a/(2*g2) = {A_HH / (2 * G2):.3f}")
print(f"Energy at which a*t gives x=1: {A_HH * DELTA / (2 * G2):.3f} eV")
print("Table at fixed LH energy; w = longitudinal orbital weight")
print("E/Delta  E(eV)  k(1/nm)    x     c_LH  c_LH/a  mass(m)    w")
for ratio in (1, 2, 5, 10, 20):
    k = k_at_energy(ratio * DELTA)
    c = curvature(bands, k)[1]
    print(f"{ratio:5d}  {ratio * DELTA:7.3f}  {k:6.3f}  {x_of_k(k):6.3f}"
          f"  {c:6.3f}  {c / A_HH:6.4f}  {1 / c:6.4f}  {longitudinal_weight(k):7.4f}")
for label, x in (("Crossing c_LH=a", x_cross), ("Minimum of c_LH", x_min),
                 ("Within 1% beyond", x_one)):
    energy = bands(k_of_x(x))[1]
    print(f"{label}: x = {x:.3f}, E = {energy:.3f} eV = {energy / DELTA:.2f} Delta")
print(f"Minimum c_LH = {c_min:.3f}, c_LH/a = {c_min / A_HH:.3f}, mass = {1 / c_min:.4f} m")
levels = bands(k_example)
print("Example point: E_LH = 10 Delta")
print(f"LH-HH energy separation there: {1000 * (levels[1] - levels[0]):.2f} meV")
print(f"Limiting separation 2*Delta/3: {2000 * DELTA / 3:.2f} meV")
print(f"Relative curvature deviation, computed: {100 * (c_example[1] / A_HH - 1):.2f} %")
print(f"Relative deviation, leading energy law: {100 * energy_law(10):.2f} %")
print(f"[110] large-k curvatures: {c_110[0]:.3f} and {c_110[1]:.3f}")
print("Neglected effects at the example wavevector")
print(f"Rough remote gaps: {GAP_P} eV (p), {GAP_S} eV (s)")
print(f"With remote bands: c_HH = {c_remote[0]:.3f}, c_LH = {c_remote[1]:.3f}")
print(f"Remote-band change of c_HH: {100 * (c_remote[0] / A_HH - 1):.1f} %")
print(f"LH-HH curvature difference with remote bands: {c_remote[1] - c_remote[0]:.3f}")
print(f"LH energy with remote bands: {remote_bands(k_example)[1]:.3f} eV")
print(f"HH curvature vanishes at E_HH = {remote_bands(k_flat)[0]:.2f} eV (in this remote-band model only)")
print(f"Rough lattice constant: {LATTICE} nm")
print(f"k / (2 pi / lattice constant) = {k_example * LATTICE / (2 * np.pi):.3f}")
print(f"kT at {TEMPERATURE:.0f} K = {1000 * thermal:.2f} meV")
print(f"Boltzmann factor exp(-10 Delta/kT) = {np.exp(-10 * DELTA / thermal):.1e}")
print("verified")
```

Printed output:

```
Rough inputs: g1 = 4.3, g2 = 0.34, g3 = 1.45, Delta = 0.044 eV
hbar^2/2m = 0.03810 eV nm^2
HH curvature a = 3.620, mass = 0.2762 m
LH curvature at k=0: 4.980, mass = 0.2008 m
Ratio 2*g2/a = 0.1878; a/(2*g2) = 5.324
Energy at which a*t gives x=1: 0.234 eV
Table at fixed LH energy; w = longitudinal orbital weight
E/Delta  E(eV)  k(1/nm)    x     c_LH  c_LH/a  mass(m)    w
    1    0.044   0.492   0.143   3.625  1.0015  0.2758   0.4500
    2    0.088   0.714   0.300   2.888  0.7978  0.3463   0.2419
    5    0.220   1.189   0.832   3.361  0.9283  0.2976   0.0416
   10    0.440   1.730   1.762   3.563  0.9843  0.2806   0.0088
   20    0.880   2.485   3.636   3.607  0.9965  0.2772   0.0020
Crossing c_LH=a: x = 0.143, E = 0.044 eV = 1.00 Delta
Minimum of c_LH: x = 0.333, E = 0.097 eV = 2.20 Delta
Within 1% beyond: x = 2.185, E = 0.540 eV = 12.26 Delta
Minimum c_LH = 2.873, c_LH/a = 0.794, mass = 0.3480 m
Example point: E_LH = 10 Delta
LH-HH energy separation there: 27.38 meV
Limiting separation 2*Delta/3: 29.33 meV
Relative curvature deviation, computed: -1.57 %
Relative deviation, leading energy law: -1.18 %
[110] large-k curvatures: 0.290 and 3.620
Neglected effects at the example wavevector
Rough remote gaps: 3.4 eV (p), 4.2 eV (s)
With remote bands: c_HH = 1.242, c_LH = 1.188
Remote-band change of c_HH: -65.7 %
LH-HH curvature difference with remote bands: -0.054
LH energy with remote bands: 0.374 eV
HH curvature vanishes at E_HH = 0.80 eV (in this remote-band model only)
Rough lattice constant: 0.54 nm
k / (2 pi / lattice constant) = 0.149
kT at 300 K = 25.85 meV
Boltzmann factor exp(-10 Delta/kT) = 4.1e-08
verified
```
